# Current-Independent Relaxation of the Mean Si-H Vibrational Quantum Number: test program

```python
"""
Result under test: on an untruncated harmonic ladder with lattice relaxation
rate gamma, Bose occupation n_B and equal electron-induced coefficients S,
the mean quantum number m obeys  dm/dt = gamma*(n_B - m) + S,
so m relaxes at the rate gamma for every current.
Symbols: u = S + gamma*n_B (upward coefficient, rate (n+1)*u from level n),
d = S + gamma*(1 + n_B) (downward coefficient, rate n*d from level n),
r = u/d, P_n = population of level n. Times are in ns, rates in 1/ns.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, eigvalsh_tridiagonal


def bose(energy_ev, temperature):
    kt = const.k * temperature / const.e
    return 1.0 / np.expm1(energy_ev / kt)


def generator(up, down, stride=1):
    """Master-equation matrix; up[n]: n -> n+stride, down[n]: the reverse."""
    size = len(up) + stride
    k = np.zeros((size, size))
    for n in range(len(up)):
        top = n + stride
        k[top, n] += up[n]
        k[n, n] -= up[n]
        k[n, top] += down[n]
        k[top, top] -= down[n]
    return k


def ladder(size, s_up, s_down, n_b, gamma=1.0):
    n = np.arange(1, size)
    return generator(n * (s_up + gamma * n_b),
                     n * (s_down + gamma * (1 + n_b)))


def relaxation_rate(k, start, step=0.5):
    """Rate from three equally spaced means; the endpoint is not needed."""
    levels = np.arange(len(k))
    p = np.zeros(len(k))
    p[start] = 1.0
    propagator = expm(k * step)
    means = []
    for _ in range(3):
        means.append(levels @ p)
        p = propagator @ p
    return -np.log((means[2] - means[1]) / (means[1] - means[0])) / step


def spectral_gap(up, down):
    """Slowest nonzero relaxation rate of a reflecting ladder."""
    leave = np.append(up, 0.0) + np.append(0.0, down)
    return eigvalsh_tridiagonal(leave, -np.sqrt(up * down))[1]


def grid_states(x, potential):
    """Eigenstates of p^2/2 + V on a uniform sinc grid."""
    dx = x[1] - x[0]
    diff = np.subtract.outer(np.arange(len(x)), np.arange(len(x)))
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 6,
                       (-1.0) ** np.abs(diff) / safe**2) / dx**2
    return np.linalg.eigh(kinetic + np.diag(potential))


# ---- harmonic matrix elements from a grid diagonalization
x = np.arange(-10, 10.05, 0.1)
_, psi = grid_states(x, x**2 / 2)
q1 = psi.T @ (x[:, None] * psi)
q2 = psi.T @ (x[:, None] ** 2 * psi)
for n in range(10):
    assert abs(2 * q1[n + 1, n] ** 2 - (n + 1)) < 1e-7
    assert abs(q1[n + 2, n]) < 1e-7
    assert abs(4 * q2[n + 2, n] ** 2 - (n + 1) * (n + 2)) < 1e-6

# ---- relaxation rate and endpoint of the mean, weak to strong current
test_nb = 0.1
general_rates = []
for s in (0.0, 0.5, 2.0):
    k = ladder(150, s, s, test_nb)
    rate = relaxation_rate(k, 3)
    general_rates.append((s, rate))
    assert abs(rate - 1.0) < 1e-7
    late = expm(k * 40.0)[:, 3]
    assert abs(np.arange(150) @ late - (test_nb + s)) < 1e-6

# ---- time-dependent current
size = 60
k_lattice = ladder(size, 0.0, 0.0, test_nb)
k_current = ladder(size, 1.0, 1.0, test_nb) - k_lattice


def drive(t):
    return 0.3 * (1 + np.sin(3 * t))


p_start = np.zeros(size)
p_start[2] = 1.0
run = solve_ivp(lambda t, p: k_lattice @ p + drive(t) * (k_current @ p),
                (0, 3), p_start, method="DOP853", rtol=1e-9, atol=1e-12)
integral = quad(lambda t: np.exp(t - 3) * (test_nb + drive(t)), 0, 3)[0]
assert abs(np.arange(size) @ run.y[:, -1] - 2 * np.exp(-3) - integral) < 1e-6

# ---- a geometric distribution stays geometric
g, u, d, n = sp.symbols("g u d n", positive=True)


def geometric(level):
    return g**level / (1 + g) ** (level + 1)


for j in range(6):
    gain = (j + 1) * d * geometric(j + 1)
    if j > 0:
        gain += j * u * geometric(j - 1)
    loss = ((j + 1) * u + j * d) * geometric(j)
    moving = sp.diff(geometric(j), g) * (u - (d - u) * g)
    assert sp.simplify(moving - gain + loss) == 0

# ---- a geometric bound at the start persists
s, g0, t = 0.5, 1.0, 0.7
p_t = expm(ladder(120, s, s, test_nb) * t)[:, 3]
g_t = (test_nb + s) + (g0 - test_nb - s) * np.exp(-t)
bound = (g_t / (1 + g_t)) ** np.arange(120) / (1 + g_t)
scale = (1 + g0) ** 4 / g0**3
assert np.all(p_t <= scale * bound + 1e-12)

# ---- factorial moments from the action of the rates on n(n-1)...(n-k+1)


def falling(level, order):
    return sp.prod([level - i for i in range(order)])


for order in range(1, 6):
    f = falling(n, order)
    change = (u * (n + 1) * (falling(n + 1, order) - f)
              + d * n * (falling(n - 1, order) - f))
    law = -order * (d - u) * f + order**2 * u * falling(n, order - 1)
    assert sp.expand(change - law) == 0

# ---- reflecting top level: extra term in the equation for the mean
top = 9
s = 0.8
p = np.random.default_rng(1).random(top + 1)
p /= p.sum()
levels = np.arange(top + 1)
slope = levels @ (ladder(top + 1, s, s, test_nb) @ p)
up_coef = s + test_nb
closed = up_coef - levels @ p
assert abs(slope - closed + (top + 1) * up_coef * p[top]) < 1e-12
assert abs(slope - closed) > 1e-3

# ---- worked example
quantum = 0.25            # eV
temperature = 300.0       # K
gamma = 1.0               # 1/ns
cross_section = 1e-18     # cm^2
layer = 3.0               # nm
n_levels = 10             # levels below breaking
n_b = bose(quantum, temperature)
size = 60
levels = np.arange(size)
thermal = (n_b / (1 + n_b)) ** levels / (1 + n_b)
t90 = np.log(10) / gamma

print(f"vibrational quantum: {quantum:.2f} eV")
print(f"lattice temperature: {temperature:.0f} K")
print(f"relaxation rate gamma: {gamma:.2f} 1/ns")
print(f"effective cross section: {cross_section:.1e} cm^2")
print(f"Bose occupation n_B: {n_b:.3e}")
print(f"levels below breaking: {n_levels}")
print(f"breaking energy on ladder: {n_levels * quantum:.2f} eV")
print(f"time to 90 % of the rise, ln(10)/gamma: {t90:.3f} ns")
for s_test, rate in general_rates:
    print(f"test ladder, S/gamma = {s_test:.1f}: "
          f"rate/gamma = {rate:.6f}")

for j_ma in (0.0, 3.0, 10.0):
    s = j_ma * 1e6 * cross_section / const.e * 1e-9
    k = ladder(size, s, s, n_b, gamma)
    rate = relaxation_rate(k, 1)
    steady = levels @ (expm(k * 40) @ thermal)
    assert abs(rate - gamma) < 1e-7
    assert abs(steady - n_b - s / gamma) < 1e-8
    t_vib = quantum * const.e / const.k / np.log(1 + 1 / steady)
    print(f"-- current density {j_ma:.0f} MA/cm^2")
    print(f"excitation coefficient S: {s:.5f} 1/ns")
    print(f"extracted relaxation rate: {rate:.6f} 1/ns")
    print(f"steady mean quantum number: {steady:.6f}")
    print(f"vibrational temperature: {t_vib:.0f} K")
    print(f"rate of leaving n = 0: {s + gamma * n_b:.5f} 1/ns")
    if j_ma == 0:
        continue
    line_current = j_ma * 1e6 * layer * 1e-7 * 1e3 * 1e-4
    mean_1 = levels @ (expm(k * 1.0) @ thermal)
    mean_90 = levels @ (expm(k * t90) @ thermal)
    fraction = (mean_90 - n_b) / (steady - n_b)
    assert abs(fraction - 0.9) < 1e-6
    # mean first-passage time out of the top level, summed link by link
    up_coef = s + gamma * n_b
    down_coef = up_coef + gamma
    passage, total = 0.0, 0.0
    for level in range(n_levels):
        passage = ((1 + level * down_coef * passage)
                   / ((level + 1) * up_coef))
        total += passage
    ratio_r = up_coef / down_coef
    estimate = n_levels * gamma * ratio_r**n_levels
    # corrections to the estimate are of relative order r
    assert abs(estimate * total - 1) < 2 * ratio_r
    print(f"line current in a {layer:.0f} nm layer: "
          f"{line_current:.2f} mA/um")
    print(f"mean 1 ns after turn-on: {mean_1:.6f}")
    print(f"fraction of rise at ln(10)/gamma: {fraction:.4f}")
    print(f"population ratio r = u/d: {ratio_r:.5f}")
    print(f"mean bond-breaking time: {total * 1e-9:.3e} s")
    print(f"estimate 1/(N gamma r^N): {1e-9 / estimate:.3e} s")

# ---- neglected effects at the largest current
print("-- neglected effects at 10 MA/cm^2, change of relaxation rate")
carrier = 1.0             # eV
s_up = s * np.sqrt(1 - quantum / carrier)
s_down = s * np.sqrt(1 + quantum / carrier)
rate = relaxation_rate(ladder(size, s_up, s_down, n_b), 1)
assert abs(rate - (gamma + s_down - s_up)) < 1e-7
print(f"unequal final densities, {carrier:.0f} eV carriers: "
      f"{100 * (rate / gamma - 1):+.2f} %")
rate = relaxation_rate(ladder(size, 0.0, s, n_b), 1)
assert abs(rate - (gamma + s)) < 1e-7
print(f"cold carriers, downward only: {100 * (rate / gamma - 1):+.2f} %")

share = 0.01
s_two = share * s
m = np.arange(size - 2)
pair = s_two * (m + 1) * (m + 2)
rate = relaxation_rate(ladder(size, s, s, n_b) + generator(pair, pair, 2), 1)
assert abs(rate - (gamma - 8 * s_two)) < 1e-7
print(f"two-quantum steps, S2/S = {share:.2f}: "
      f"{100 * (rate / gamma - 1):+.2f} %")

# Morse oscillator in units where its levels are -(depth - n - 1/2)^2/2
depth = 20.0
x = np.arange(-1.6, 8.0, 0.05)
energy, psi = grid_states(x, depth**2 / 2 * (np.exp(-2 * x)
                                             - 2 * np.exp(-x)))
kept = 15
exact = -(depth - np.arange(kept) - 0.5) ** 2 / 2
assert np.max(np.abs(energy[:kept] - exact)) < 1e-5
unit = quantum / (energy[1] - energy[0])
position = psi.T @ (x[:, None] * psi)
strength = np.array([position[i + 1, i] ** 2 for i in range(kept - 1)])
strength /= strength[0]
occupation = bose(np.diff(energy[:kept]) * unit, temperature)


def morse_gap(current):
    return spectral_gap(strength * (current + gamma * occupation),
                        strength * (current + gamma * (1 + occupation)))


step = np.arange(1, kept)
harmonic_gap = spectral_gap(step * (s + gamma * n_b),
                            step * (s + gamma * (1 + n_b)))
assert abs(harmonic_gap - gamma) < 1e-6
print(f"Morse energy from ground level to breaking: "
      f"{-energy[0] * unit:.2f} eV")
print(f"Morse strength of step 1-2 over step 0-1: {strength[1]:.4f}")
print(f"Morse anharmonicity, neighbouring steps only: "
      f"{100 * (morse_gap(s) / morse_gap(0.0) - 1):+.2f} %")

# decay into three equal lower quanta; net rate = downward minus upward
heating = 50.0            # K


def net_decay(temp):
    b = bose(quantum / 3, temp)
    net = (1 + b) ** 3 - b**3
    assert abs(b**3 / net / bose(quantum, temp) - 1) < 1e-9
    return net


change = net_decay(temperature + heating) / net_decay(temperature) - 1
print(f"self-heating by {heating:.0f} K: {100 * change:+.2f} %")
print(f"bond loss rate over gamma: {1 / (total * gamma):.2e}")

# ---- truncated ladder at strong current
strong = 5.0
step = np.arange(1, n_levels)
gap_zero = spectral_gap(step * gamma * n_b, step * gamma * (1 + n_b))
gap_strong = spectral_gap(step * (strong + gamma * n_b),
                          step * (strong + gamma * (1 + n_b)))
assert abs(gap_zero - gamma) < 1e-6
assert abs(gap_strong - gamma) > 0.1
print(f"10-level reflecting ladder, S = 0: gap {gap_zero:.4f} 1/ns")
print(f"10-level reflecting ladder, S = {strong:.0f} 1/ns: "
      f"gap {gap_strong:.4f} 1/ns")

print("finished without a failed check")
```

Running it gives:

```
vibrational quantum: 0.25 eV
lattice temperature: 300 K
relaxation rate gamma: 1.00 1/ns
effective cross section: 1.0e-18 cm^2
Bose occupation n_B: 6.313e-05
levels below breaking: 10
breaking energy on ladder: 2.50 eV
time to 90 % of the rise, ln(10)/gamma: 2.303 ns
test ladder, S/gamma = 0.0: rate/gamma = 1.000000
test ladder, S/gamma = 0.5: rate/gamma = 1.000000
test ladder, S/gamma = 2.0: rate/gamma = 1.000000
-- current density 0 MA/cm^2
excitation coefficient S: 0.00000 1/ns
extracted relaxation rate: 1.000000 1/ns
steady mean quantum number: 0.000063
vibrational temperature: 300 K
rate of leaving n = 0: 0.00006 1/ns
-- current density 3 MA/cm^2
excitation coefficient S: 0.01872 1/ns
extracted relaxation rate: 1.000000 1/ns
steady mean quantum number: 0.018788
vibrational temperature: 727 K
rate of leaving n = 0: 0.01879 1/ns
line current in a 3 nm layer: 0.09 mA/um
mean 1 ns after turn-on: 0.011899
fraction of rise at ln(10)/gamma: 0.9000
population ratio r = u/d: 0.01844
mean bond-breaking time: 2.244e+07 s
estimate 1/(N gamma r^N): 2.198e+07 s
-- current density 10 MA/cm^2
excitation coefficient S: 0.06242 1/ns
extracted relaxation rate: 1.000000 1/ns
steady mean quantum number: 0.062478
vibrational temperature: 1024 K
rate of leaving n = 0: 0.06248 1/ns
line current in a 3 nm layer: 0.30 mA/um
mean 1 ns after turn-on: 0.039517
fraction of rise at ln(10)/gamma: 0.9000
population ratio r = u/d: 0.05880
mean bond-breaking time: 2.164e+02 s
estimate 1/(N gamma r^N): 2.023e+02 s
-- neglected effects at 10 MA/cm^2, change of relaxation rate
unequal final densities, 1 eV carriers: +1.57 %
cold carriers, downward only: +6.24 %
two-quantum steps, S2/S = 0.01: -0.50 %
Morse energy from ground level to breaking: 2.50 eV
Morse strength of step 1-2 over step 0-1: 2.0525
Morse anharmonicity, neighbouring steps only: +0.31 %
self-heating by 50 K: +7.62 %
bond loss rate over gamma: 4.62e-12
10-level reflecting ladder, S = 0: gap 1.0000 1/ns
10-level reflecting ladder, S = 5 1/ns: gap 2.1699 1/ns
finished without a failed check
```
